# Second-neighbour distance spread from bond-angle disorder in amorphous silicon: a program that tests the result

```python
"""Second-neighbour distance spread caused by a bond-angle spread.

Result under test: for two fixed bonds of length r meeting at angle theta,
the end-to-end distance d has standard deviation
    sigma_d = r*cos(theta0/2)*sigma_theta      (sigma_theta in radians)
to first order; at the tetrahedral angle this equals r*sigma_theta/sqrt(3).
theta0: mean angle; sigma_theta: rms angle deviation; lengths in angstrom.
Averages are taken over distances built from Cartesian coordinates.
"""
import itertools
import numpy as np
from scipy.constants import degree, angstrom, nano

bond = 2.35                       # angstrom, given
sigma_theta = 10.0 * degree       # radians, given
theta0 = np.arccos(-1.0 / 3.0)
sigma_bond = 0.04                 # angstrom, rough static bond spread
sigma_thermal = 0.10              # angstrom, generous round value near 300 K

nodes, weights = np.polynomial.hermite_e.hermegauss(30)
weights = weights / weights.sum()


def end_distance(r1, r2, theta):
    """Distance between the ends of two bonds, from coordinates."""
    return np.hypot(r1 - r2 * np.cos(theta), r2 * np.sin(theta))


def moments(values, probability):
    p = probability / probability.sum()
    mean = np.sum(p * values)
    return mean, np.sqrt(np.sum(p * (values - mean) ** 2))


def gaussian_moments(center, spread):
    d = end_distance(bond, bond, center + spread * nodes)
    return moments(d, weights)


def linear_spread(center, spread):
    return bond * np.cos(center / 2) * spread


# Geometry against an enumerated diamond lattice with the same bond length
lattice = 4 * bond / np.sqrt(3)
fcc = np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]) / 2
points = []
for n in itertools.product(range(-3, 4), repeat=3):
    corner = np.array(n) @ fcc
    points.extend([corner, corner + 0.25])
lengths = np.linalg.norm(np.array(points), axis=1) * lattice
shells, counts = np.unique(np.round(lengths, 8), return_counts=True)
d0 = 2 * bond * np.sin(theta0 / 2)
assert abs(shells[1] - bond) < 1e-7 and counts[1] == 4
assert abs(shells[2] - d0) < 1e-7 and counts[2] == 12
assert abs(d0 - bond * np.sqrt(8 / 3)) < 1e-12

# Slope against a finite difference of the coordinate distance
h = 1e-5
slope = bond * np.cos(theta0 / 2)
slope_fd = (end_distance(bond, bond, theta0 + h)
            - end_distance(bond, bond, theta0 - h)) / (2 * h)
assert abs(slope - slope_fd) < 1e-8
assert abs(slope - bond / np.sqrt(3)) < 1e-12

# Linear law and Gaussian closed forms against quadrature
sigma_lin = linear_spread(theta0, sigma_theta)
mean_full, sigma_full = gaussian_moments(theta0, sigma_theta)
x = sigma_theta ** 2 / 4
mean_closed = d0 * np.exp(-sigma_theta ** 2 / 8)
var_closed = (2 * bond ** 2 * (1 - np.exp(-x))
              * (1 + np.cos(theta0) * np.exp(-x)))
assert abs(mean_full - mean_closed) < 1e-10
assert abs(sigma_full - np.sqrt(var_closed)) < 1e-10
assert abs(sigma_full / sigma_lin - 1) < 1e-4
assert abs(sigma_lin - 0.24) < 0.005      # the value posed, two digits


# Order of the error: fourth at the tetrahedral angle, second at 90 degrees
def variance_error(center, spread):
    full = gaussian_moments(center, spread)[1]
    return (full / linear_spread(center, spread)) ** 2 - 1


error_tet = variance_error(theta0, sigma_theta)
ratio_tet = error_tet / variance_error(theta0, sigma_theta / 2)
error_90 = variance_error(np.pi / 2, sigma_theta)
ratio_90 = error_90 / variance_error(np.pi / 2, sigma_theta / 2)
assert abs(ratio_tet - 16) < 0.5 and abs(ratio_90 - 4) < 0.1
assert abs(error_tet / (-x ** 2 / 3) - 1) < 0.02
assert abs(error_90 / (-x / 2) - 1) < 0.02

# A uniform angle distribution with the same rms gives nearly the same width
u, wu = np.polynomial.legendre.leggauss(40)
d_uniform = end_distance(bond, bond, theta0 + np.sqrt(3) * sigma_theta * u)
sigma_uniform = moments(d_uniform, wu)[1]
assert abs(sigma_uniform / sigma_lin - 1) < 0.01

# Full width at half maximum from the numerically transformed density
angle = np.linspace(60, 160, 200001) * degree
d_grid = end_distance(bond, bond, angle)
density = (np.exp(-(angle - theta0) ** 2 / (2 * sigma_theta ** 2))
           / np.gradient(d_grid, angle))
above = d_grid[density > density.max() / 2]
fwhm_full = above[-1] - above[0]
fwhm_gauss = 2 * np.sqrt(2 * np.log(2)) * sigma_lin
assert abs(fwhm_full / fwhm_gauss - 1) < 0.02

# Independent bond-length spread: three-dimensional quadrature
r1, r2, t = np.meshgrid(bond + sigma_bond * nodes, bond + sigma_bond * nodes,
                        theta0 + sigma_theta * nodes, indexing="ij")
w3 = np.einsum("i,j,k->ijk", weights, weights, weights)
sigma_3d = moments(end_distance(r1, r2, t), w3)[1]
bond_var = 2 * np.sin(theta0 / 2) ** 2 * sigma_bond ** 2
# 3 percent: mixed angle-length terms of relative order sigma_theta**2
assert abs((sigma_3d ** 2 - sigma_full ** 2) / bond_var - 1) < 0.03
sigma_static = np.sqrt(sigma_lin ** 2 + bond_var)
sigma_total = np.sqrt(sigma_static ** 2 + sigma_thermal ** 2)
apparent_angle = sigma_total / slope / degree

# Lower mean angle, and width read from g(r) (distances weighted by 1/d^2)
sigma_lower = linear_spread(theta0 - 1.0 * degree, sigma_theta)
d_nodes = end_distance(bond, bond, theta0 + sigma_theta * nodes)
mean_g, sigma_g = moments(d_nodes, weights / d_nodes ** 2)
assert abs(sigma_g / sigma_full - 1) < 0.05


# Third neighbours: four-atom chain with torsion phi
def chain_distance(phi):
    c, s = np.cos(theta0), np.sin(theta0)
    first = bond * np.array([c, s, 0.0])
    last = bond * np.array([1 - c, s * np.cos(phi), s * np.sin(phi)])
    return np.linalg.norm(last - first)


eclipsed = chain_distance(0.0)
gauche = chain_distance(np.pi / 3)
assert abs(gauche - shells[3]) < 1e-7
limit = d0 + 2 * sigma_lin
cos_limit = 1 - ((limit / bond) ** 2 - (1 - 2 * np.cos(theta0)) ** 2) / (
    2 * np.sin(theta0) ** 2)
fraction = np.arccos(cos_limit) / np.pi
phis = (np.arange(20000) + 0.5) * np.pi / 20000
counted = np.mean([chain_distance(p) < limit for p in phis])
assert abs(fraction - counted) < 2e-4
assert eclipsed < d0 + sigma_lin

print("INPUTS")
print(f"bond length: {bond:.2f} angstrom")
print(f"rms angle deviation: {sigma_theta/degree:.1f} degree")
print(f"rms angle deviation: {sigma_theta:.5f} rad")
print(f"mean (tetrahedral) angle: {theta0/degree:.3f} degree")
print(f"rough static bond-length spread: {sigma_bond:.2f} angstrom")
print(f"thermal distance spread (generous): {sigma_thermal:.2f} angstrom")
print("MAIN RESULT")
print(f"distance at mean angle d0: {d0:.4f} angstrom")
print(f"cos(theta0/2): {np.cos(theta0/2):.5f}")
print(f"slope dd/dtheta: {slope:.4f} angstrom/rad")
print(f"spread per degree: {slope*degree:.5f} angstrom/degree")
print(f"linear standard deviation: {sigma_lin:.4f} angstrom")
print(f"linear standard deviation: {sigma_lin*angstrom/nano:.5f} nm")
print(f"relative spread sigma_d/d0: {100*sigma_lin/d0:.2f} percent")
print("CHECK OF THE LINEAR STEP")
print(f"full Gaussian-angle std deviation: {sigma_full:.6f} angstrom")
print(f"linear std deviation, more digits: {sigma_lin:.6f} angstrom")
print(f"expansion parameter x: {x:.6f}")
print(f"relative variance error, tetrahedral: {error_tet:.2e}")
print(f"relative variance error, 90 degree: {error_90:.2e}")
print(f"error ratio on halving, tetrahedral: {ratio_tet:.2f}")
print(f"error ratio on halving, 90 degree: {ratio_90:.2f}")
print(f"mean distance: {mean_full:.4f} angstrom")
print(f"shift of mean from d0: {mean_full-d0:.4f} angstrom")
print(f"std deviation, uniform angles: {sigma_uniform:.4f} angstrom")
print(f"FWHM, Gaussian estimate: {fwhm_gauss:.3f} angstrom")
print(f"FWHM, transformed density: {fwhm_full:.3f} angstrom")
print("NEGLECTED EFFECTS")
print(f"bond-length contribution: {np.sqrt(bond_var):.4f} angstrom")
print(f"angle + bond lengths: {sigma_static:.4f} angstrom")
print(f"angle + bond lengths + thermal: {sigma_total:.4f} angstrom")
print(f"increase over angle alone: {100*(sigma_total/sigma_lin-1):.1f} percent")
print(f"apparent angle spread: {apparent_angle:.2f} degree")
print(f"std deviation, mean angle 1 degree lower: {sigma_lower:.4f} angstrom")
print(f"std deviation read in g(r): {sigma_g:.4f} angstrom")
print(f"mean distance read in g(r): {mean_g:.4f} angstrom")
print(f"third neighbour, torsion 0 degree: {eclipsed:.3f} angstrom")
print(f"third neighbour, torsion 60 degree: {gauche:.3f} angstrom")
print(f"d0 + 2 sigma_d: {limit:.3f} angstrom")
print(f"random torsions below that, fixed angles: {100*fraction:.1f} percent")
print("ALL CHECKS PASSED")
```

Output:

```
INPUTS
bond length: 2.35 angstrom
rms angle deviation: 10.0 degree
rms angle deviation: 0.17453 rad
mean (tetrahedral) angle: 109.471 degree
rough static bond-length spread: 0.04 angstrom
thermal distance spread (generous): 0.10 angstrom
MAIN RESULT
distance at mean angle d0: 3.8375 angstrom
cos(theta0/2): 0.57735
slope dd/dtheta: 1.3568 angstrom/rad
spread per degree: 0.02368 angstrom/degree
linear standard deviation: 0.2368 angstrom
linear standard deviation: 0.02368 nm
relative spread sigma_d/d0: 6.17 percent
CHECK OF THE LINEAR STEP
full Gaussian-angle std deviation: 0.236799 angstrom
linear std deviation, more digits: 0.236802 angstrom
expansion parameter x: 0.007615
relative variance error, tetrahedral: -1.92e-05
relative variance error, 90 degree: -3.80e-03
error ratio on halving, tetrahedral: 15.93
error ratio on halving, 90 degree: 3.99
mean distance: 3.8229 angstrom
shift of mean from d0: -0.0146 angstrom
std deviation, uniform angles: 0.2366 angstrom
FWHM, Gaussian estimate: 0.558 angstrom
FWHM, transformed density: 0.554 angstrom
NEGLECTED EFFECTS
bond-length contribution: 0.0462 angstrom
angle + bond lengths: 0.2413 angstrom
angle + bond lengths + thermal: 0.2612 angstrom
increase over angle alone: 10.3 percent
apparent angle spread: 11.03 degree
std deviation, mean angle 1 degree lower: 0.2397 angstrom
std deviation read in g(r): 0.2434 angstrom
mean distance read in g(r): 3.7922 angstrom
third neighbour, torsion 0 degree: 3.917 angstrom
third neighbour, torsion 60 degree: 4.500 angstrom
d0 + 2 sigma_d: 4.311 angstrom
random torsions below that, fixed angles: 26.7 percent
ALL CHECKS PASSED
```
